**Ion survival at a surface with an exponential neutralisation rate**

An ion approaching the plane z = 0 at constant normal speed v, with neutralisation rate G exp(−az), arrives charged with probability P = exp(−G/(av)). Here G is the rate at the surface and 1/a is its decay length. The program asserts agreement between this law and explicit products of short-time survival factors, including the most probable neutralisation height, a finite starting height and a rate that flattens near the surface. It also propagates a state coupled to a discretised continuum and asserts agreement with the formula within 2%. For a changing speed, it compares Newton's equation solved together with the rate equation against the integral over height. For 500 eV argon ions and rough model parameters, the output gives P = 0.017 and a most probable neutralisation height of 0.070 nm. Among the neglected effects sized, flattening of the rate below 0.05 nm is the largest and raises P to 0.050.

## Verification by program

```python
# Result under test: an ion moving at constant normal speed v toward z = 0,
# neutralised at rate G*exp(-a*z), arrives charged with probability
# P = exp(-Lambda), Lambda = G/(a*v).
# Units: z in nm, time in fs, v in nm/fs, G in 1/fs, a in 1/nm, energy in eV.
# The example is Ar+ on a copper target; G and a are rough model values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

G = 4.0
a = 20.0
energy = 500.0
mass_u = 39.95
hbar = const.hbar / const.e * 1e15                    # eV fs
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9   # eV nm


def speed(e_ev):
    """Speed in nm/fs of an argon ion with kinetic energy e_ev."""
    return np.sqrt(2*e_ev*const.e / (mass_u*const.atomic_mass)) * 1e-6


v = speed(energy)
Lam = G / (a*v)
P = np.exp(-Lam)


def short_steps(rate, v_ion, start=1.5, n=400000):
    """Multiply short-time survival factors along the incoming path."""
    dz = start / n
    z_mid = start - (np.arange(n) + 0.5)*dz
    loss = rate(z_mid) * dz / v_ion
    after = np.cumprod(1 - loss)
    before = np.concatenate(([1.0], after[:-1]))
    return z_mid - dz/2, after, z_mid, before*loss


def model_rate(z):
    return G*np.exp(-a*z)


# Survival law at all heights, and the place of neutralisation
z_end, S, z_mid, lost = short_steps(model_rate, v)
assert np.max(np.abs(S - np.exp(-Lam*np.exp(-a*z_end)))) < 1e-3
assert abs(S[-1]/P - 1) < 5e-3
z_peak = np.log(Lam)/a
assert abs(z_mid[np.argmax(lost)] - z_peak) < 1e-3
S_peak = np.interp(z_peak, z_end[::-1], S[::-1])
assert abs(S_peak - np.exp(-1)) < 1e-3

# Finite starting height
h = 0.1
S_h = short_steps(model_rate, v, start=h)[1][-1]
P_h = np.exp(-Lam*(1 - np.exp(-a*h)))
assert abs(S_h/P_h - 1) < 5e-3

# Other energies; a fast ion is neutralised most often at the surface
energies = [100.0, 1000.0, 2000.0, 20000.0]
for e_ev in energies:
    run = short_steps(model_rate, speed(e_ev))
    assert abs(run[1][-1]/np.exp(-G/(a*speed(e_ev))) - 1) < 5e-3
assert np.argmax(run[3]) == len(run[3]) - 1
E_cross = energy*Lam**2
assert abs(G/(a*speed(E_cross)) - 1) < 1e-10

# Doubling G and a together keeps P but moves the peak
double = short_steps(lambda z: 2*G*np.exp(-2*a*z), v)
assert abs(double[1][-1]/S[-1] - 1) < 5e-3
z_peak_double = double[2][np.argmax(double[3])]
assert abs(z_peak_double - z_peak/2) < 1e-3


# Schroedinger equation: one state coupled to a discretised flat continuum
def discrete_continuum(half_band=400.0, spacing=0.4, dt=0.0005):
    levels = np.arange(-half_band, half_band + spacing/2, spacing)
    n_lev = len(levels)
    phase = np.exp(-1j*levels*dt)
    n_steps = int(round(12.0/dt))
    times = -12.0 + (np.arange(n_steps) + 0.5)*dt
    coupling = np.sqrt(G*np.exp(a*v*times)*spacing*n_lev/(2*np.pi))
    c = 1.0 + 0j
    bath = np.zeros(n_lev, complex)
    root = np.sqrt(n_lev)
    for angle in coupling*dt:
        s = bath.sum()/root
        co, si = np.cos(angle), np.sin(angle)
        s_new = co*s - 1j*si*c
        c = co*c - 1j*si*s
        bath += (s_new - s)/root
        bath *= phase
    return abs(c)**2, np.sum(abs(bath)**2)


P_quantum, P_bath = discrete_continuum()
assert abs(P_quantum + P_bath - 1) < 1e-8
# The finite band leaves a correction of order G/half_band.
assert abs(P_quantum/P - 1) < 0.02


# Lorentzian continuum of half-width hbar*W, centred on the ionic level:
# exponential memory
def lorentz_survival(width_ev):
    W = width_ev/hbar

    def rhs(t, y):
        g = np.sqrt(G*np.exp(a*v*t)*W/2)
        return [-g*y[1], g*y[0] - W*y[1]]
    sol = solve_ivp(rhs, (-1.0/v, 0), [1.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]**2


width = 8.0
P_memory = lorentz_survival(width)
assert abs(lorentz_survival(100*width)/P - 1) < 0.02

# Flattened rate below height s_flat
s_flat = 0.05
Lam_flat = Lam*np.exp(-a*s_flat)*(1 + a*s_flat)
S_flat = short_steps(lambda z: model_rate(np.maximum(z, s_flat)), v)[1][-1]
assert abs(S_flat/np.exp(-Lam_flat) - 1) < 5e-3

# Ziegler-Biersack-Littmark repulsion, argon on a copper (111) layer
Z_ion, Z_target, lattice = 18, 29, 0.36
layer_density = 4/(np.sqrt(3)*lattice**2)
half_layer = lattice/np.sqrt(3)/2
bohr = const.physical_constants["Bohr radius"][0]*1e9
screen = 0.88534*bohr/(Z_ion**0.23 + Z_target**0.23)
weights = np.array([0.18175, 0.50986, 0.28022, 0.02817])
decays = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def pair(r):
    return Z_ion*Z_target*coulomb/r*np.sum(weights*np.exp(-decays*r/screen))


def layer(z):
    terms = weights/decays*np.exp(-decays*(z + half_layer)/screen)
    return (2*np.pi*layer_density*Z_ion*Z_target*coulomb*screen
            * np.sum(terms))


def head_on(z):
    return pair(z + half_layer)


def image(z):
    return -coulomb/(4*z)


lateral = quad(lambda q: 2*np.pi*q*layer_density*pair(np.hypot(q, half_layer)),
               0, 3, points=[0.1, 0.5], limit=200)[0]
assert abs(lateral/layer(0) - 1) < 1e-6


def exponent_in(potential):
    """Integral of rate over speed for an ion moving in a potential."""
    return quad(lambda z: model_rate(z)/(v*np.sqrt(1 - potential(z)/energy)),
                0, 1.5, points=[0.001, 0.01, 0.1], limit=300)[0]


Lam_layer = exponent_in(layer)
Lam_head = exponent_in(head_on)
Lam_image = exponent_in(image)


# Newton's equation and the rate equation in time, with layer repulsion
def motion(t, y):
    r = y[0] + half_layer
    slope = -2*np.pi*layer_density*r*pair(r)
    return [y[1], -v**2/(2*energy)*slope, -model_rate(y[0])*y[2]]


def arrival(t, y):
    return y[0]


arrival.terminal = True
path = solve_ivp(motion, (0, 100), [1.5, -v, 1.0], events=arrival,
                 rtol=1e-10, atol=1e-13, max_step=0.2)
assert len(path.t_events[0]) == 1
assert abs(path.y_events[0][0][2]/np.exp(-Lam_layer) - 1) < 1e-5

# Uniform spread of ion energy
spread = 50.0
P_spread = quad(lambda e: np.exp(-G/(a*speed(e))),
                energy - spread, energy + spread)[0]/(2*spread)

# Energy needed to ionise the atom again far from the surface, rough inputs;
# image attraction of the ion makes it smaller close to the surface
ionisation, work_function = 15.8, 4.7
gap = ionisation - work_function

effects = {
    "rate flattened near surface": Lam_flat,
    "image attraction (overestimate)": Lam_image,
    "layer repulsion, averaged": Lam_layer,
    "repulsion, head-on to atom": Lam_head,
    "finite width, continuum centred on ion level": -np.log(P_memory),
    "ion energy spread": -np.log(P_spread),
}
largest = max(effects, key=lambda k: abs(effects[k] - Lam))

print(f"Rate at surface G = {G:.1f} 1/fs")
print(f"Decay constant a = {a:.1f} 1/nm")
print(f"Ion energy = {energy:.0f} eV; ion mass = {mass_u:.2f} u")
print(f"Normal speed v = {v:.5f} nm/fs")
print(f"G/a = {G/a:.3f} nm/fs")
print(f"Exponent Lambda = {Lam:.4f} (no unit)")
print(f"Arrival survival P = {P:.5f} = {100*P:.3f} percent")
print(f"Short-step product P = {S[-1]:.5f}")
print(f"Discrete-continuum P = {P_quantum:.5f}")
print(f"Most probable neutralisation height = {z_peak:.4f} nm")
print(f"Survival at that height = {S_peak:.4f}")
print(f"Peak height with G and a doubled = {z_peak_double:.4f} nm")
for z in [0.3, 0.2, 0.1, 0.05]:
    print(f"Survival at z = {z:.2f} nm: {np.exp(-Lam*np.exp(-a*z)):.5f}")
print(f"P for start at {h:.2f} nm = {P_h:.5f}")
for e_ev in energies:
    L = G/(a*speed(e_ev))
    print(f"E = {e_ev:.0f} eV: v = {speed(e_ev):.5f} nm/fs, "
          f"Lambda = {L:.4f}, P = {np.exp(-L):.3e}")
print(f"Energy where Lambda = 1: {E_cross:.0f} eV")
print("Inputs for neglected effects (rough):")
print(f"Flattening height = {s_flat:.3f} nm")
print(f"Copper lattice constant = {lattice:.2f} nm")
print(f"Top nuclei below surface plane = {half_layer:.4f} nm")
print(f"Layer density = {layer_density:.2f} 1/nm^2")
print(f"Screening length = {screen:.5f} nm")
print(f"Layer repulsion at z=0 = {layer(0):.2f} eV")
print(f"Head-on repulsion at z=0 = {head_on(0):.2f} eV")
print(f"Image energy at peak height = {image(z_peak):.2f} eV")
print(f"Continuum half-width = {width:.1f} eV")
print(f"hbar*G = {hbar*G:.3f} eV; hbar*a*v = {hbar*a*v:.3f} eV")
print(f"Energy spread = +/- {spread:.0f} eV, uniform")
print(f"Ionisation energy = {ionisation:.1f} eV; "
      f"work function = {work_function:.1f} eV")
print(f"Re-ionisation gap far from surface = {gap:.1f} eV; "
      f"gap/(hbar*a*v) = {gap/(hbar*a*v):.1f}")
print("Each effect alone: exponent, P, ratio to simple P")
for name, L in effects.items():
    print(f"{name}: {L:.4f}, {np.exp(-L):.5f}, {np.exp(Lam-L):.3f}")
print(f"Largest of these: {largest}")
print("checks complete")
```

Output:

```
Rate at surface G = 4.0 1/fs
Decay constant a = 20.0 1/nm
Ion energy = 500 eV; ion mass = 39.95 u
Normal speed v = 0.04914 nm/fs
G/a = 0.200 nm/fs
Exponent Lambda = 4.0697 (no unit)
Arrival survival P = 0.01708 = 1.708 percent
Short-step product P = 0.01708
Discrete-continuum P = 0.01703
Most probable neutralisation height = 0.0702 nm
Survival at that height = 0.3679
Peak height with G and a doubled = 0.0351 nm
Survival at z = 0.30 nm: 0.98996
Survival at z = 0.20 nm: 0.92817
Survival at z = 0.10 nm: 0.57651
Survival at z = 0.05 nm: 0.22377
P for start at 0.10 nm = 0.02963
E = 100 eV: v = 0.02198 nm/fs, Lambda = 9.1000, P = 1.117e-04
E = 1000 eV: v = 0.06950 nm/fs, Lambda = 2.8777, P = 5.627e-02
E = 2000 eV: v = 0.09829 nm/fs, Lambda = 2.0348, P = 1.307e-01
E = 20000 eV: v = 0.31082 nm/fs, Lambda = 0.6435, P = 5.255e-01
Energy where Lambda = 1: 8281 eV
Inputs for neglected effects (rough):
Flattening height = 0.050 nm
Copper lattice constant = 0.36 nm
Top nuclei below surface plane = 0.1039 nm
Layer density = 17.82 1/nm^2
Screening length = 0.01139 nm
Layer repulsion at z=0 = 38.25 eV
Head-on repulsion at z=0 = 84.36 eV
Image energy at peak height = -5.13 eV
Continuum half-width = 8.0 eV
hbar*G = 2.633 eV; hbar*a*v = 0.647 eV
Energy spread = +/- 50 eV, uniform
Ionisation energy = 15.8 eV; work function = 4.7 eV
Re-ionisation gap far from surface = 11.1 eV; gap/(hbar*a*v) = 17.2
Each effect alone: exponent, P, ratio to simple P
rate flattened near surface: 2.9943, 0.05007, 2.931
image attraction (overestimate): 3.9494, 0.01927, 1.128
layer repulsion, averaged: 4.1432, 0.01587, 0.929
repulsion, head-on to atom: 4.2034, 0.01494, 0.875
finite width, continuum centred on ion level: 4.2514, 0.01424, 0.834
ion energy spread: 4.0678, 0.01711, 1.002
Largest of these: rate flattened near surface
checks complete
```
